# Cooper limit of a thin NS bilayer: response of the transition temperature

## Statement

A superconducting film S of thickness $d_s$ is covered by a metal film N of thickness $d_n$. Layer $i=s,n$ has the Fermi-level density of states $N_i$ (per spin and volume), the diffusion constant $D_i$ and the pairing interaction $V_i$, counted positive for attraction. Its coupling is $\lambda_i=N_iV_i$. The premises are:

1. Pairing follows weak-coupling BCS theory with one cutoff energy $k_B\Theta_D$ for both layers, and $T_c\ll\Theta_D$. There is no magnetic field or magnetic scattering.
2. Both layers are diffusive and much thinner than their coherence lengths $\xi_i(\varepsilon)=\sqrt{\hbar D_i/2\varepsilon}$ at every energy $\varepsilon$ up to $k_B\Theta_D$.
3. The interface is transparent: the energy $\Gamma$ that measures electron exchange between the layers, defined in the proof, satisfies $\Gamma\gg k_B\Theta_D$.

The bilayer then has the transition temperature of a single BCS superconductor,

$$T_c=A\Theta_D\,e^{-1/(NV)_{\rm eff}},\qquad (NV)_{\rm eff}=\frac{N_s^2V_sd_s+N_n^2V_nd_n}{N_sd_s+N_nd_n},\tag{1}$$

provided $(NV)_{\rm eff}>0$. Here $A=2e^{\gamma_E}/\pi$ = 1.13, and $\gamma_E$ is Euler's constant. In terms of the ratio of states per unit area,

$$r=\frac{N_nd_n}{N_sd_s},\qquad (NV)_{\rm eff}=\frac{\lambda_s+r\lambda_n}{1+r}.$$

Let $T_{cs}$ be the transition temperature of the bare S film, and write $\Lambda=1/\lambda_s=\ln(A\Theta_D/T_{cs})$. For $V_n=0$,

$$T_c=T_{cs}\left(\frac{T_{cs}}{A\Theta_D}\right)^{r}=T_{cs}\,e^{-r\Lambda}.\tag{2}$$

If premise 3 is relaxed to $\Gamma\gg2\pi k_BT_c$, still with $V_n=0$,

$$T_c=T_{cs}\left[\frac{T_{cs}}{A\Theta_D}\left(1+\frac{k_B\Theta_D}{\Gamma}\right)\right]^{r}.\tag{3}$$

## Question

In a model of a Ti/Au bilayer, S takes the place of Ti and N that of Au. The model is assumed to meet the three premises, with the assumed parameters $T_{cs}$ = 0.4 K, $\Theta_D$ = 400 K, $N_n/N_s$ = 0.2 and $V_n=0$. The thickness ratio is $d_n/d_s$ = 0.5. All numbers below belong to this model and not to the two metals.

The starting point is $r$ = 0.10 and $\Lambda$ = 7.03, for which (2) gives $T_{c0}$ = 0.198 K. In which direction, and by how much, does $T_c$ move under each of these changes?

- (a) N is made thicker.
- (b) S is made thicker, alone or in proportion with N.
- (c) $V_s$ is raised.
- (d) $N_s$ is raised.
- (e) The cutoff is raised.
- (f) N acquires an interaction.
- (g) The interface is made less transparent.

## Signs by reasoning

The effective coupling is the mean of $\lambda_s$ and $\lambda_n$, weighted by the states per unit area $N_id_i$, and $T_c$ increases with this mean.

**(a)** A thicker N layer adds states without pairing. The mean drops and $T_c$ falls. A larger $N_n$ acts in the same way.

**(b)** A thicker S layer gives the pairing states more weight, so $T_c$ rises toward $T_{cs}$. Scaling both thicknesses by one factor leaves the weights, and hence $T_c$, unchanged while the premises hold.

**(c)** A larger $V_s$ raises the mean in proportion, so $T_c$ rises. The exponent $1/(NV)_{\rm eff}$ is larger than $1/\lambda_s$, so the relative rise exceeds that of $T_{cs}$.

**(d)** A larger $N_s$ at fixed $V_s$ raises both the coupling of S and its weight. Therefore $T_c$ rises more than for the same relative increase of $V_s$.

**(e)** At fixed couplings, $T_c$ is proportional to $\Theta_D$. At fixed $T_{cs}$, a higher cutoff implies a smaller $\lambda_s$. The term $r/\lambda_s$ that N adds to the exponent then grows, and $T_c$ falls.

**(f)** An attraction in N raises the mean and $T_c$. A repulsion lowers both.

**(g)** Weaker exchange keeps more of the pair amplitude in S, where the attraction acts, so $T_c$ rises.

## Sizes by calculation

### Changes (a) to (e)

For $V_n=0$, equation (1) reads

$$\ln T_c=\ln(A\Theta_D)-\frac{1}{N_sV_s}-\frac{N_nd_n}{N_s^2V_sd_s}.\tag{4}$$

The two subtracted terms equal $\Lambda$ and $r\Lambda$. Define the sensitivity to a parameter $p$ as $\sigma_p=\partial\ln T_c/\partial\ln p$. It follows from the powers of $p$ in (4), with the other parameters of (4) fixed. The last row of the table follows instead from (2), with $T_{cs}$ and $r$ fixed.

Each parameter is raised by 10 %. The linear estimate is $\sigma_p\,\delta p/p$, and the full change is $T_c/T_{c0}-1$ recomputed from (4) or (2).

| Parameter raised | $\sigma_p$ | Value | Linear estimate (%) | Full change (%) |
|---|---|---|---|---|
| (a) $d_n$ or $N_n$ | $-r\Lambda$ | −0.703 | -7.0 | -6.8 |
| (b) $d_s$ | $r\Lambda$ | +0.703 | +7.0 | +6.6 |
| (b) $d_s$ and $d_n$ together | 0 | 0 | 0 | 0 |
| (c) $V_s$ | $(1+r)\Lambda$ | +7.74 | +77.4 | +102.0 |
| (d) $N_s$ | $(1+2r)\Lambda$ | +8.44 | +84.4 | +114.1 |
| (e) $\Theta_D$, couplings fixed | 1 | +1 | +10.0 | +10.0 |
| (e) $\Theta_D$, $T_{cs}$ fixed | $-r$ | −0.100 | -1.00 | -0.95 |

Every sign agrees with the reasoning. The responses to $V_s$ and $N_s$ are the largest, and for both the full change exceeds the linear estimate.

By (2), $T_c$ decays exponentially with $d_n$ at fixed $d_s$. Each increase of $d_n/d_s$ by $(N_s/N_n)\ln2/\Lambda$ = 0.493 halves it.

### Change (f)

Subtracting the exponents of (1) with and without $\lambda_n$ gives

$$\ln\frac{T_c}{T_{c0}}=\frac{r(1+r)\lambda_n}{\lambda_s(\lambda_s+r\lambda_n)}.$$

An assumed attraction $\lambda_n$ = 0.05 raises $T_c$ by 30.1 %, to 0.257 K. A repulsion of equal magnitude lowers it by 24.6 %, to 0.149 K.

With that attraction, an isolated N film would become superconducting at $A\Theta_De^{-1/\lambda_n}$ = 9.35 × 10⁻⁷ K. The shift it causes in the bilayer is more than a thousand times this temperature, because the couplings are averaged before the exponential is taken.

### Change (g)

By (3), finite exchange multiplies $T_{c0}$ by $(1+k_B\Theta_D/\Gamma)^r$, which exceeds 1. For three assumed values of $\Gamma$:

| $\Gamma/k_B\Theta_D$ | $T_c$ (K) | Change (%) |
|---|---|---|
| 10 | 0.200 | +1.0 |
| 1 | 0.212 | +7.2 |
| 0.1 | 0.252 | +27.1 |

In the last row $\Gamma/2\pi k_BT_c$ = 25, so the condition of (3) is met. For $2\pi k_BT_c\ll\Gamma\ll k_B\Theta_D$, equation (3) becomes $T_c=T_{cs}(k_BT_{cs}/A\Gamma)^r$, in which $\Gamma$ has replaced the cutoff energy. Exchange that is fast on the scale of $k_BT_c$ therefore does not suffice for (2).

## Proof

**Equations at the transition.** Let S occupy $-d_s<x<0$ and N occupy $0<x<d_n$. At the Matsubara energies $\varepsilon_m=2\pi k_BT(m+\tfrac12)$, $m=0,1,\dots$, the pair amplitude $f_i$ and the pair potential $\Delta_i$ obey the linearised Usadel equation and the gap equation:

$$\varepsilon_m f_i-\frac{\hbar D_i}{2}f_i''=\Delta_i,\qquad \Delta_i=2\pi k_BT\,\lambda_i\sum_{\varepsilon_m<k_B\Theta_D}f_i(\varepsilon_m).\tag{5}$$

At the outer faces $f_i'=0$. At the interface the flux is continuous and proportional to the jump in amplitude, $\tfrac12\hbar N_iD_if_i'=K(f_n-f_s)$, where $K$ measures the transparency.

**Average over each layer.** In (5) the amplitude varies over the length $\xi_i(\varepsilon_m)$, so by premise 2 it is taken as constant across each layer. Multiplying the first equation by $N_i$, integrating over the layer and dropping the index $m$ gives

$$N_sd_s(\varepsilon f_s-\Delta_s)=K(f_n-f_s),\qquad N_nd_n(\varepsilon f_n-\Delta_n)=K(f_s-f_n).$$

Define the weights $w_s=1/(1+r)$ and $w_n=r/(1+r)$, the mean $\bar\Delta=w_s\Delta_s+w_n\Delta_n$, and

$$\Gamma=K\left(\frac1{N_sd_s}+\frac1{N_nd_n}\right).$$

Adding the two equations gives $w_sf_s+w_nf_n=\bar\Delta/\varepsilon$. Dividing each by its $N_id_i$ and subtracting gives $f_s-f_n=(\Delta_s-\Delta_n)/(\varepsilon+\Gamma)$. Hence

$$f_s=\frac{\bar\Delta}{\varepsilon}+w_n\frac{\Delta_s-\Delta_n}{\varepsilon+\Gamma},\qquad f_n=\frac{\bar\Delta}{\varepsilon}-w_s\frac{\Delta_s-\Delta_n}{\varepsilon+\Gamma}.\tag{6}$$

**Sum over energies.** The sum in (5) has $M\simeq\Theta_D/2\pi T\gg1$ terms. With $z=\Gamma/2\pi k_BT$ and the digamma function $\psi$,

$$L_\Gamma\equiv\sum_{m=0}^{M-1}\frac{2\pi k_BT}{\varepsilon_m+\Gamma}=\psi(M+z+\tfrac12)-\psi(z+\tfrac12).$$

Since $\psi(\tfrac12)=-\gamma_E-2\ln2$ and $\psi(y+\tfrac12)\simeq\ln y$ for large $y$, the cases $z=0$ and $z\gg1$ give

$$L_0=\ln\frac{A\Theta_D}{T},\qquad L_\Gamma=\ln\left(1+\frac{k_B\Theta_D}{\Gamma}\right).$$

Inserting (6) in the gap equation yields

$$\Delta_s=\lambda_s\left[L_0\bar\Delta+w_nL_\Gamma(\Delta_s-\Delta_n)\right],\qquad \Delta_n=\lambda_n\left[L_0\bar\Delta-w_sL_\Gamma(\Delta_s-\Delta_n)\right].\tag{7}$$

**Transparent interface.** Under premise 3, $L_\Gamma\to0$ and $\Delta_i=\lambda_iL_0\bar\Delta$. A nonzero solution needs $\bar\Delta\ne0$, and the weighted mean of the two equations then requires

$$(w_s\lambda_s+w_n\lambda_n)L_0=1.$$

The bracket is $(NV)_{\rm eff}$, and solving for $T$ proves (1).

**No interaction in N.** For $V_n=0$, equation (7) gives $\Delta_n=0$ and $\Lambda=w_sL_0+w_nL_\Gamma$, that is,

$$\ln\frac{A\Theta_D}{T_c}=(1+r)\Lambda-rL_\Gamma.$$

With $T_{cs}=A\Theta_De^{-\Lambda}$ this is (3), and its limit $L_\Gamma\to0$ is (2).